# Why minus log transmittance over thickness is not the absorption coefficient: a numerical check

```python
"""
Result under test: for a film between air and a transparent substrate,
    -ln(T)/d = -ln(1-R)/d + alpha*F,
so a lossless film (alpha = 0) that reflects light seems to absorb.
T, R: transmitted and reflected power fractions at normal incidence
d: film thickness; alpha = 2*k0*kappa: true absorption coefficient
k0: vacuum wavenumber; film index = n + i*kappa; time factor exp(-i w t)
F: average over the film of n*|E|^2/S, with S the net energy flux
"naive" means -ln(T)/d; "corrected" means -ln(T/(1-R))/d.
Lengths are in nm, photon energies in eV, coefficients printed in 1/cm.
"""
import numpy as np
from scipy.constants import physical_constants, h, c, e
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9
FINE_STRUCTURE = physical_constants["fine-structure constant"][0]
PER_NM_TO_PER_CM = 1e7


def wavenumber(energy):
    """Vacuum wavenumber in 1/nm, from omega/c in atomic units."""
    return energy / HARTREE_EV * FINE_STRUCTURE / BOHR_NM


def film_amplitudes(energy, d, index, n_sub):
    """Reflection and transmission amplitudes from the summed bounces."""
    r1, t1 = (1 - index) / (1 + index), 2 / (1 + index)
    r2 = (index - n_sub) / (index + n_sub)
    t2 = 2 * index / (index + n_sub)
    phase = np.exp(1j * wavenumber(energy) * index * d)
    denominator = 1 + r1 * r2 * phase**2
    return (r1 + r2 * phase**2) / denominator, t1 * t2 * phase / denominator


def film_powers(energy, d, index, n_sub):
    r, t = film_amplitudes(energy, d, index, n_sub)
    return abs(r)**2, n_sub * abs(t)**2


def integrate_wave(energy, d, index, n_sub):
    """R, T and F by direct integration of the wave equation."""
    k0 = wavenumber(energy)
    sol = solve_ivp(lambda z, y: [y[1], -(k0 * index)**2 * y[0]],
                    (d, 0), np.array([1, 1j * k0 * n_sub], dtype=complex),
                    method="DOP853", rtol=1e-11, atol=1e-13,
                    max_step=d / 20, dense_output=True)
    field, slope = sol.y[:, -1]
    incident = (field + slope / (1j * k0)) / 2
    reflected = (field - slope / (1j * k0)) / 2
    x, w = np.polynomial.legendre.leggauss(40)
    f, g = sol.sol(d * (x + 1) / 2)
    flux = np.imag(np.conj(f) * g) / k0
    mean = np.sum(w * np.real(index) * abs(f)**2 / flux) / 2
    return abs(reflected / incident)**2, n_sub / abs(incident)**2, mean


def naive(T, d):
    return -np.log(T) / d * PER_NM_TO_PER_CM


def corrected(R, T, d):
    return -np.log(T / (1 - R)) / d * PER_NM_TO_PER_CM


def lossless_T(energy, d, n, n_sub):
    delta = n * wavenumber(energy) * d
    return 4 * n_sub / ((1 + n_sub)**2 * np.cos(delta)**2
                        + (n + n_sub / n)**2 * np.sin(delta)**2)


def weak_loss_F(energy, d, n, n_sub):
    delta, s = n * wavenumber(energy) * d, n_sub / n
    return ((1 + s**2) / 2
            + (1 - s**2) * np.sin(2 * delta) / (4 * delta)) / s


# Example: rough typical indices of silicon nitride and glass
d, n, n_sub, T_goal = 100.0, 2.0, 1.5, 0.80
sin_squared = ((4 * n_sub / T_goal - (1 + n_sub)**2)
               / ((n + n_sub / n)**2 - (1 + n_sub)**2))
delta = np.pi - np.arcsin(np.sqrt(sin_squared))
energy = delta / (n * d * wavenumber(1.0))
k0 = wavenumber(energy)
wavelength = 2 * np.pi / k0
assert abs(wavelength / (h * c / (energy * e) * 1e9) - 1) < 1e-8

R, T, _ = integrate_wave(energy, d, n, n_sub)
assert abs(T - T_goal) < 1e-8 and abs(R + T - 1) < 1e-8
false_alpha = naive(T, d)

# Film formulas and flux identity against the integrated wave equation
for test_energy, test_d, index in ((1.2, 70, 2.0), (2.7, 240, 1.4),
                                   (1.9, 130, 2.3 + 0.2j),
                                   (3.1, 90, 1.7 + 0.6j)):
    R_num, T_num, F_num = integrate_wave(test_energy, test_d, index, n_sub)
    R_sum, T_sum = film_powers(test_energy, test_d, index, n_sub)
    assert abs(R_num - R_sum) < 1e-8 and abs(T_num - T_sum) < 1e-8
    alpha = 2 * wavenumber(test_energy) * np.imag(index)
    assert abs(np.log((1 - R_sum) / T_sum) - alpha * F_num * test_d) < 1e-7
    if np.imag(index) == 0:
        assert abs(lossless_T(test_energy, test_d, index, n_sub)
                   - T_num) < 1e-8

# Closed form of F against the response to a very small loss
for test_d in (20.0, 100.0, 350.0):
    kappa = 1e-5
    R_w, T_w = film_powers(energy, test_d, n + 1j * kappa, n_sub)
    F_response = np.log((1 - R_w) / T_w) / (2 * k0 * kappa * test_d)
    assert abs(F_response / weak_loss_F(energy, test_d, n, n_sub) - 1) < 1e-3

# Fringes and thickness dependence of the false coefficient
half_energy = np.pi / (n * d * wavenumber(1.0))
T_half = integrate_wave(half_energy, d, n, n_sub)[1]
T_glass = 4 * n_sub / (1 + n_sub)**2
assert abs(T_half - T_glass) < 1e-8
half_layer = wavelength / (2 * n)
d_thick = d + half_layer
T_thick = integrate_wave(energy, d_thick, n, n_sub)[1]
assert abs(T_thick - T) < 1e-8

# Films with real loss
loss_rows = []
for alpha_cm, tolerance in ((1e3, 0.05), (1e4, 0.05), (1e5, 0.30)):
    kappa = alpha_cm / PER_NM_TO_PER_CM / (2 * k0)
    R_a, T_a = film_powers(energy, d, n + 1j * kappa, n_sub)
    estimate = corrected(R_a, T_a, d)
    assert abs(estimate / alpha_cm - 1) < tolerance
    loss_rows.append((alpha_cm, kappa, R_a, T_a, naive(T_a, d), estimate))
excess = [row[4] / row[0] for row in loss_rows]
assert excess[0] > excess[1] > excess[2]

# Two thicknesses a half wave apart, true coefficient 10000 per cm
index_loss = n + 1j * loss_rows[1][1]
T_thin_loss = film_powers(energy, d, index_loss, n_sub)[1]
T_thick_loss = film_powers(energy, d_thick, index_loss, n_sub)[1]
two_thickness = naive(T_thick_loss / T_thin_loss, half_layer)
assert abs(two_thickness / 1e4 - 1) < 0.15

# An absorbing, index-matched film with the same transmittance
kappa_match = brentq(lambda k: film_powers(energy, d, n_sub + 1j * k,
                                           n_sub)[1] - T_goal, 0, 0.5)
R_match, T_match, _ = integrate_wave(energy, d, n_sub + 1j * kappa_match,
                                     n_sub)
alpha_match = 2 * k0 * kappa_match * PER_NM_TO_PER_CM
assert abs(T_match - T) < 1e-8 and R_match < R / 2
assert abs(corrected(R_match, T_match, d) / alpha_match - 1) < 0.10

# Bare-glass baseline; antireflection film with a rough index of 1.38
n_low = 1.38
energy_low = np.pi / 2 / (n_low * d * wavenumber(1.0))
T_low = integrate_wave(energy_low, d, n_low, n_sub)[1]
baseline_low = naive(T_low / T_glass, d)
assert baseline_low < 0


def thick_glass(R_film, T_film, pass_factor):
    """Lossless film on thick glass: powers, not amplitudes, are summed."""
    R_rear = 1 - T_glass
    denominator = 1 - R_film * R_rear * pass_factor**2
    T_all = T_film * T_glass * pass_factor / denominator
    R_all = R_film + T_film**2 * R_rear * pass_factor**2 / denominator
    return R_all, T_all


def layer_matrix(phase, index):
    return np.array([[np.cos(phase), -1j * np.sin(phase) / index],
                     [-1j * index * np.sin(phase), np.cos(phase)]])


def phase_averaged_glass(optical_depth):
    """Coherent film and glass, averaged over the phase of the glass."""
    results = []
    for phase in np.arange(200) * np.pi / 200:
        field, magnetic = (layer_matrix(n * k0 * d, n)
                           @ layer_matrix(phase + 0.5j * optical_depth, n_sub)
                           @ np.array([1, 1]))
        total = field + magnetic
        results.append((abs((field - magnetic) / total)**2,
                        4 / abs(total)**2))
    return np.mean(results, axis=0)


glass_alpha_cm, glass_mm = 0.05, 1.0
glass_depth = glass_alpha_cm * glass_mm / 10
for depth in (0.0, glass_depth, 0.3):
    assert np.allclose(thick_glass(R, T, np.exp(-depth)),
                       phase_averaged_glass(depth), atol=1e-7)
R_slab, T_slab = thick_glass(R, T, 1.0)
T_bare_slab = thick_glass(1 - T_glass, T_glass, 1.0)[1]
R_dim, T_dim = thick_glass(R, T, np.exp(-glass_depth))
glass_false = corrected(R_dim, T_dim, d)


def roughness_false_alpha(rms):
    """Specular amplitudes averaged over Gaussian local thickness."""
    x, w = np.polynomial.hermite.hermgauss(20)
    height = np.sqrt(2) * rms * x
    r, t = film_amplitudes(energy, d + height, n, n_sub)
    weight = w / np.sqrt(np.pi)
    r_mean = np.sum(weight * r * np.exp(-2j * k0 * height))
    t_mean = np.sum(weight * t * np.exp(-1j * k0 * height))
    return corrected(abs(r_mean)**2, n_sub * abs(t_mean)**2, d)


roughness = 1.0
rough_false = roughness_false_alpha(roughness)
assert rough_false > 0
assert abs(roughness_false_alpha(2 * roughness) / rough_false - 4) < 0.1
T_error = 0.002
error_false = corrected(R, T - T_error, d)

print(f"film thickness: {d:.0f} nm")
print(f"film index: {n:.2f}; glass index: {n_sub:.2f}")
print(f"photon energy for the example: {energy:.4f} eV")
print(f"vacuum wavelength: {wavelength:.1f} nm")
print(f"phase thickness delta: {delta:.4f} rad")
print(f"lossless film: T = {T:.4f}, R = {R:.4f}")
print(f"-ln T: {-np.log(T):.5f}")
print(f"false absorption coefficient: {false_alpha:.0f} 1/cm")
print(f"same in atomic units: {-np.log(T) / d * BOHR_NM:.3e} 1/bohr")
print(f"half-wave energy: {half_energy:.4f} eV")
print(f"T at half-wave energy: {T_half:.4f}")
print(f"false coefficient there: {naive(T_half, d):.0f} 1/cm")
print(f"added half-wave layer: {half_layer:.1f} nm")
print(f"thicker film: d = {d_thick:.1f} nm, T = {T_thick:.4f}")
print(f"false coefficient, thicker: {naive(T_thick, d_thick):.0f} 1/cm")
print(f"weak-loss F of example: {weak_loss_F(energy, d, n, n_sub):.4f}")
print(f"bounds on F: {n_sub / n:.4f} to {n / n_sub:.4f}")
for alpha_cm, kappa, R_a, T_a, raw, estimate in loss_rows:
    print(f"true alpha {alpha_cm:.0f} 1/cm: kappa = {kappa:.5f}")
    print(f"  R = {R_a:.4f}, T = {T_a:.4f}")
    print(f"  naive {raw:.0f} 1/cm, corrected {estimate:.0f} 1/cm")
print(f"two-thickness estimate, true 10000: {two_thickness:.0f} 1/cm")
print(f"matched absorbing film: index {n_sub:.2f}, kappa {kappa_match:.4f}")
print(f"  T = {T_match:.4f}, R = {R_match:.4f}")
print(f"  true alpha {alpha_match:.0f} 1/cm")
print(f"  corrected {corrected(R_match, T_match, d):.0f} 1/cm")
print(f"T into bare glass: {T_glass:.4f}")
print(f"false, divided by bare glass: {naive(T / T_glass, d):.0f} 1/cm")
print(f"antireflection film: index {n_low:.2f}, {energy_low:.4f} eV")
print(f"  T = {T_low:.4f}, divided by bare glass: {baseline_low:.0f} 1/cm")
print(f"with rear glass face: T = {T_slab:.4f}, R = {R_slab:.4f}")
print(f"  naive coefficient {naive(T_slab, d):.0f} 1/cm")
print(f"  bare glass plate T = {T_bare_slab:.4f}")
print(f"  divided by bare plate {naive(T_slab / T_bare_slab, d):.0f} 1/cm")
print(f"glass loss: {glass_alpha_cm:.2f} 1/cm over {glass_mm:.0f} mm")
print(f"  false film alpha after R correction {glass_false:.0f} 1/cm")
print(f"roughness {roughness:.0f} nm rms: false alpha {rough_false:.1f} 1/cm")
print(f"T too low by {T_error:.3f}: false alpha {error_false:.0f} 1/cm")
for n_other in (1.95, 2.05):
    T_other = integrate_wave(energy, d, n_other, n_sub)[1]
    shifted = np.pi / (n_other * d * wavenumber(1.0))
    print(f"film index {n_other:.2f}: T = {T_other:.4f}")
    print(f"  naive {naive(T_other, d):.0f} 1/cm; half wave {shifted:.4f} eV")
print("all good")
```

Output:

```
film thickness: 100 nm
film index: 2.00; glass index: 1.50
photon energy for the example: 1.7669 eV
vacuum wavelength: 701.7 nm
phase thickness delta: 1.7908 rad
lossless film: T = 0.8000, R = 0.2000
-ln T: 0.22314
false absorption coefficient: 22314 1/cm
same in atomic units: 1.181e-04 1/bohr
half-wave energy: 3.0996 eV
T at half-wave energy: 0.9600
false coefficient there: 4082 1/cm
added half-wave layer: 175.4 nm
thicker film: d = 275.4 nm, T = 0.8000
false coefficient, thicker: 8102 1/cm
weak-loss F of example: 1.0070
bounds on F: 0.7500 to 1.3333
true alpha 1000 1/cm: kappa = 0.00558
  R = 0.1989, T = 0.7931
  naive 23182 1/cm, corrected 1005 1/cm
true alpha 10000 1/cm: kappa = 0.05584
  R = 0.1904, T = 0.7331
  naive 31042 1/cm, corrected 9926 1/cm
true alpha 100000 1/cm: kappa = 0.55841
  R = 0.1862, T = 0.3229
  naive 113053 1/cm, corrected 92443 1/cm
two-thickness estimate, true 10000: 9344 1/cm
matched absorbing film: index 1.50, kappa 0.1007
  T = 0.8000, R = 0.0490
  true alpha 18034 1/cm
  corrected 17285 1/cm
T into bare glass: 0.9600
false, divided by bare glass: 18232 1/cm
antireflection film: index 1.38, 2.2461 eV
  T = 0.9859, divided by bare glass: -2661 1/cm
with rear glass face: T = 0.7742, R = 0.2258
  naive coefficient 25593 1/cm
  bare glass plate T = 0.9231
  divided by bare plate 17589 1/cm
glass loss: 0.05 1/cm over 1 mm
  false film alpha after R correction 541 1/cm
roughness 1 nm rms: false alpha 7.8 1/cm
T too low by 0.002: false alpha 250 1/cm
film index 1.95: T = 0.8153
  naive 20423 1/cm; half wave 3.1791 eV
film index 2.05: T = 0.7858
  naive 24112 1/cm; half wave 3.0240 eV
all good
```
